\section*{Appendix: Exchange constants of the ANNNI model from ordering data}

\subsection*{Model and data}

The axial next-nearest-neighbour Ising (ANNNI) model places spins $s_i=\pm1$ on a simple cubic lattice. With every bond counted once, its energy is
\begin{equation}
H=-J_0\sum_{\langle ij\rangle_\perp}s_is_j-J_1\sum_i s_is_{i+\hat z}+\kappa J_1\sum_i s_is_{i+2\hat z},
\label{eq:H}
\end{equation}
where the first sum runs over nearest neighbours within the layers normal to $\hat z$, and $J_0$, $J_1$ and $\kappa$ are positive. Parallel spins are thus favoured in the layers and between adjacent layers, and antiparallel spins between second-neighbour layers. The axial wave number $q$ is the phase advance per layer, in radians, with $0\le q\le\pi$.

The task is to find $J_0$, $J_1$ and $\kappa$ from the readings below. They were made for this exercise and rounded as data are. The uncertainties are standard errors and are taken as independent.

\begin{center}
\begin{tabular}{lll}
\hline
Quantity & Value & Standard error\\
\hline
Wave number at the onset of order, $\nu=q/2\pi$ & 0.182 & 0.001\\
Ordering temperature $T_{\mathrm c}$ (K) & 112.3 & 0.2\\
Curie--Weiss temperature $\theta$ (K) & 96.0 & 0.5\\
Ratio $R=\chi(\pi)/\chi(0)$ at $T=150$ K & 0.403 & 0.004\\
\hline
\end{tabular}
\end{center}

Here $\chi(0)$ is the response to a uniform field and $\chi(\pi)$ the response to a field that alternates from layer to layer. The temperature $T$ of the last reading is taken as free of error. The first three readings fix the three parameters. The fourth is held back as a test of the model.

\subsection*{Ground states}

At zero temperature the $J_0$ term is minimised by uniform layers, whatever their stacking. Let $\tau_n=s_ns_{n+1}$ describe the bond between layers $n$ and $n+1$. Since $s_ns_{n+2}=\tau_n\tau_{n+1}$, the axial energy is a sum over pairs of adjacent bonds,
\begin{equation}
E_z=J_1\sum_n\left[-\frac{\tau_n+\tau_{n+1}}{2}+\kappa\,\tau_n\tau_{n+1}\right].
\label{eq:pairs}
\end{equation}
The bracket equals $-1+\kappa$ for two positive bonds, $-\kappa$ for bonds of opposite sign, and $1+\kappa$ for two negative bonds. The last value is the highest. For $\kappa<1/2$ the first is the lowest, and a ferromagnet attains it at every pair. For $\kappa>1/2$ the second is the lowest, and alternating bonds attain it at every pair. Alternating bonds mean the stacking up-up-down-down, which has $\nu=1/4$. At the multiphase point $\kappa=1/2$ the two values coincide, so every stacking without two adjacent negative bonds is a ground state.

\subsection*{Mean-field ordering line}

Write $J_{ij}$ for the coupling in $H=-\frac12\sum_{ij}J_{ij}s_is_j$. In mean-field theory the magnetisations obey
\begin{equation}
m_i=\tanh\left[\frac{h_i+\sum_jJ_{ij}m_j}{k_{\mathrm B}T}\right],
\label{eq:mf}
\end{equation}
with the field $h_i$ in energy units. The Fourier transform of $J_{ij}$ is largest for in-plane wave vector zero, because $J_0>0$. On that axis each spin has four in-plane neighbours and two axial neighbours of either kind, so that
\begin{equation}
J(q)=4J_0+2J_1\cos q-2\kappa J_1\cos2q .
\label{eq:Jq}
\end{equation}
Completing the square in $\cos q$ gives
\begin{equation}
J(q)=4J_0+J_1\left(2\kappa+\frac1{4\kappa}\right)-4\kappa J_1\left(\cos q-\frac1{4\kappa}\right)^2 .
\label{eq:square}
\end{equation}
For $\kappa>1/4$ the maximum therefore lies at
\begin{equation}
\cos q=\frac1{4\kappa},\qquad k_{\mathrm B}T_{\mathrm c}=4J_0+J_1\left(2\kappa+\frac1{4\kappa}\right),
\label{eq:line}
\end{equation}
where $k_{\mathrm B}T_{\mathrm c}$ denotes the maximum of $J$. For $\kappa\le1/4$ the maximum is at $q=0$.

This maximum is the ordering temperature for the following reason. Without a field, Eq.~(\ref{eq:mf}) gives $\sum_{ij}m_iJ_{ij}m_j=k_{\mathrm B}T\sum_im_i\,\mathrm{artanh}\,m_i\ge k_{\mathrm B}T\sum_im_i^2$, with equality if and only if all $m_i$ vanish. In Fourier components this reads
\begin{equation}
\sum_{\mathbf k}\left[k_{\mathrm B}T_{\mathrm c}-J(\mathbf k)\right]|m_{\mathbf k}|^2\le k_{\mathrm B}(T_{\mathrm c}-T)\sum_{\mathbf k}|m_{\mathbf k}|^2 .
\label{eq:bound}
\end{equation}
The left side is not negative, so no order exists above $T_{\mathrm c}$. Below $T_{\mathrm c}$ the quadratic part of the mean-field free energy, proportional to $[k_{\mathrm B}T-J(\mathbf k)]|m_{\mathbf k}|^2$ for each component, is negative at the maximum of $J$, and the disordered state is unstable. As $T$ approaches $T_{\mathrm c}$ from below, Eq.~(\ref{eq:bound}) forces the share of $\sum_{\mathbf k}|m_{\mathbf k}|^2$ outside any fixed neighbourhood of the maxima to zero. The wave number at onset is thus that of Eq.~(\ref{eq:line}).

The point $\kappa=1/4$, where $q$ reaches zero, is the Lifshitz point. Expanding both sides of $\cos q=1/(4\kappa)$ there gives
\begin{equation}
q\simeq\left[8\left(\kappa-\tfrac14\right)\right]^{1/2}.
\label{eq:lifshitz}
\end{equation}

Above $T_{\mathrm c}$, linearising Eq.~(\ref{eq:mf}) in a weak field of wave number $q$ gives
\begin{equation}
\chi(q)\propto\frac1{k_{\mathrm B}T-J(q)} .
\label{eq:chi}
\end{equation}
The uniform response follows a Curie--Weiss law with $k_{\mathrm B}\theta=J(0)=4J_0+2J_1(1-\kappa)$.

\subsection*{Inversion}

Let $c=\cos q$, $s=\sin q$ and $\Delta=T_{\mathrm c}-\theta$. The wave number alone yields $\kappa=1/(4c)$. Setting $q=0$ in Eq.~(\ref{eq:square}) gives $k_{\mathrm B}\Delta=4\kappa J_1(1-c)^2$, in which $J_0$ has cancelled. Hence
\begin{equation}
\kappa=\frac1{4c},\qquad J_1=k_{\mathrm B}\Delta\,\frac{c}{(1-c)^2}.
\label{eq:inv1}
\end{equation}
Inserting these into $k_{\mathrm B}\theta=J(0)$ leaves
\begin{equation}
J_0=\frac{k_{\mathrm B}}4\left(\theta-g\Delta\right),\qquad g=\frac{4c-1}{2(1-c)^2}.
\label{eq:inv0}
\end{equation}

The data give $c=0.414$, $\Delta=16.3$ K and $g=0.959$. The parameters follow as $\kappa=0.603$, $J_1/k_{\mathrm B}=19.7$ K and $J_0/k_{\mathrm B}=20.1$ K.

\subsection*{Propagation of errors}

To first order in the errors, a displacement $\delta q$ changes the parameters by
\begin{equation}
\delta\kappa=\kappa\tan q\,\delta q,\qquad
\frac{\delta J_1}{J_1}=-\frac{s(1+c)}{c(1-c)}\,\delta q,\qquad
\delta J_0=\frac{k_{\mathrm B}\Delta\,s(1+2c)}{4(1-c)^3}\,\delta q .
\label{eq:dq}
\end{equation}
Displacements of the two temperatures give
\begin{equation}
\frac{\delta J_1}{J_1}=\frac{\delta T_{\mathrm c}-\delta\theta}{\Delta},\qquad
\delta J_0=\frac{k_{\mathrm B}}4\left[(1+g)\,\delta\theta-g\,\delta T_{\mathrm c}\right].
\label{eq:dT}
\end{equation}
For $c>1/4$, which holds here, $g$ is positive and each reading moves $J_0$ and $J_1$ in opposite directions. Their errors are therefore anticorrelated, and the error of the ratio $r=J_0/J_1$ has to be derived from the readings themselves. Equations~(\ref{eq:inv1}) and~(\ref{eq:inv0}) give
\begin{equation}
r=\frac14\left[\frac{\theta}{\Delta}\,\frac{(1-c)^2}{c}-2+\frac1{2c}\right],
\label{eq:r}
\end{equation}
and, by differentiation,
\begin{equation}
\delta r=\frac{s}{4c^2}\left(\frac{\theta s^2}{\Delta}+\frac12\right)\delta q+\frac{(1-c)^2}{4c\,\Delta^2}\left(T_{\mathrm c}\,\delta\theta-\theta\,\delta T_{\mathrm c}\right).
\label{eq:dr}
\end{equation}

The next table lists the change caused by raising each reading by one standard error. The last column is the root of the sum of squares, as is proper for independent readings.

\begin{center}
\begin{tabular}{lcccc}
\hline
Parameter & from $\nu$ & from $T_{\mathrm c}$ & from $\theta$ & total error\\
\hline
$\kappa$ & $+0.0083$ & $0$ & $0$ & 0.0083\\
$J_1/k_{\mathrm B}$ (K) & $-0.66$ & $+0.24$ & $-0.60$ & 0.92\\
$J_0/k_{\mathrm B}$ (K) & $+0.21$ & $-0.048$ & $+0.24$ & 0.33\\
$J_0/J_1$ & $+0.045$ & $-0.015$ & $+0.044$ & 0.064\\
\hline
\end{tabular}
\end{center}

The result is
\begin{equation}
\kappa=0.603\pm0.008,\qquad \frac{J_0}{J_1}=1.02\pm0.06,
\label{eq:result}
\end{equation}
with $J_1/k_{\mathrm B}=19.7\pm0.9$ K and $J_0/k_{\mathrm B}=20.1\pm0.3$ K. Had the errors of $J_0$ and $J_1$ been combined as if independent, the error of the ratio would have come out as 0.051 instead of 0.064.

The same formulas show how the inversion behaves towards the Lifshitz point. For small $q$,
\begin{equation}
\delta\kappa\simeq\frac q4\,\delta q,\qquad J_1\simeq\frac{4k_{\mathrm B}\Delta}{q^4},\qquad \frac{\delta J_1}{J_1}\simeq\frac{\delta T_{\mathrm c}-\delta\theta}{\Delta}-\frac4q\,\delta q .
\label{eq:small}
\end{equation}
At fixed errors of the readings, $\kappa$ becomes better determined as $q$ falls, while $J_1$ becomes worse determined. At fixed $J_1$ the difference $\Delta$ itself shrinks as $q^4$, so the errors of the temperatures weigh most heavily in that limit.

\subsection*{Test with the fourth reading}

Equation~(\ref{eq:Jq}) gives $J(0)-J(\pi)=4J_1$, in which $\kappa$ and $J_0$ have cancelled. With Eq.~(\ref{eq:chi}) the susceptibility ratio provides a second value of the axial coupling,
\begin{equation}
R=\frac{T-\theta}{T-\theta+4J_1/k_{\mathrm B}},\qquad
J_1'=\frac{k_{\mathrm B}(T-\theta)}4\left(\frac1R-1\right).
\label{eq:R}
\end{equation}
The reading yields $J_1'/k_{\mathrm B}=20.0$ K. Since $J_1$ and $J_1'$ share the reading $\theta$, the error of their difference $d=J_1-J_1'$ follows from
\begin{equation}
\delta d=(\delta J_1)_{q,T_{\mathrm c}}+\left[-\frac{J_1}{\Delta}+\frac{k_{\mathrm B}}4\left(\frac1R-1\right)\right]\delta\theta+\frac{k_{\mathrm B}(T-\theta)}{4R^2}\,\delta R ,
\label{eq:dd}
\end{equation}
where the first term collects the contributions of $q$ and $T_{\mathrm c}$ to $\delta J_1$. The outcome is $d/k_{\mathrm B}=-0.3\pm0.9$ K. The difference is smaller than its standard error, so the four readings are compatible with one set of parameters.

\subsection*{What the parameters imply}

The inferred $\kappa$ lies 12 standard errors above the multiphase value $1/2$. The ground state is therefore up-up-down-down. By Eq.~(\ref{eq:line}), $\kappa=1/2$ corresponds to $q=\pi/3$, so the reading $\nu>1/6$ decides between the two ground states without any knowledge of the couplings. The ground state has $\nu=1/4$, whereas order sets in at $\nu=0.182$. The stacking must therefore change between $T_{\mathrm c}$ and zero temperature.

The ratio $J_0/J_1$ agrees with 1 within its standard error. The readings were in fact computed from the mean-field formulas above with the assumed values $\kappa=0.6$ and $J_0/k_{\mathrm B}=J_1/k_{\mathrm B}=20$ K, and then rounded. Each inferred parameter lies within one standard error of the value that produced the data.